# Refractive-index sizing error of an optical particle counter in the Rayleigh regime

## 1. Statement and conventions

A light-scattering counter is calibrated with polystyrene latex (PSL) spheres of known diameter. It assigns to every particle the diameter of the PSL sphere that would give the same signal. For a particle of diameter $d$, much smaller than the wavelength, this indicated diameter is

$$
d_{\rm ind}=d\left(\frac{|K|}{|K_{\rm PSL}|}\right)^{1/3},\qquad K=\frac{m^2-1}{m^2+2}. \tag{1}
$$

Here $m$ is the complex refractive index of the particle divided by the real index $n$ of the surrounding liquid. $K_{\rm PSL}$ is the same function of the relative index of PSL in that liquid.

The conventions and premises common to both derivations are these.

- Fields vary as $e^{-i\omega t}$, so absorption gives $\operatorname{Im} m>0$. The wavenumber in the liquid is $k=2\pi n/\lambda$, with $\lambda$ the vacuum wavelength. The size parameter is $x=kd/2$.
- Each particle is a homogeneous, isotropic, nonmagnetic sphere. A fragment is represented by such a sphere, and $d$ is the diameter of that sphere.
- The liquid is nonmagnetic and does not absorb. One particle at a time is illuminated by a linearly polarised plane wave.
- The detector receives scattered light alone, in the far field, over a fixed set of directions $\Omega$ of nonzero solid angle. Its signal is a strictly increasing function of the collected power $P$.
- Calibration and measurement share the liquid, the wavelength, the irradiance, the polarisation and $\Omega$.
- The relative indices satisfy $l m^2+l+1\neq0$ for every positive integer $l$, and $K_{\rm PSL}\neq0$.

Since the signal increases strictly with $P$, equal signals mean equal powers. The indicated diameter is therefore defined by

$$
P_{\rm PSL}(d_{\rm ind})=P(d), \tag{2}
$$

taken on the branch of the calibration curve that starts at zero diameter and rises with diameter. Each derivation has to supply $P$ as a function of $d$ and $m$.

## 2. First derivation: induced dipole and its radiation

**Field near the particle.** Let $a=d/2$, with $ka\ll1$ and $|m|ka\ll1$. The phase of the wave then varies little across the sphere, inside and outside, and the electric field near the particle is taken as the gradient of a potential that obeys Laplace's equation. The applied field is uniform, with complex amplitude $E_0$ along the polar axis. The permittivities of liquid and particle are $\varepsilon$ and $m^2\varepsilon$.

The applied potential $-E_0r\cos\theta$ contains the harmonic $\cos\theta$ alone. Any other harmonic of order $l$ would have to satisfy the boundary conditions without a source, which requires $lm^2+l+1=0$ for $l\geq1$, and this is excluded by premise. The $l=0$ term outside would carry a net charge and is absent for a neutral particle. Hence

$$
\Phi_{\rm in}=-E_1r\cos\theta,\qquad
\Phi_{\rm out}=-E_0r\cos\theta+\frac{p\cos\theta}{4\pi\varepsilon r^2},
$$

where $p$ is the induced dipole moment. Write $q=p/(4\pi\varepsilon a^3)$. Continuity of the potential at $r=a$ gives

$$
E_1=E_0-q .
$$

Continuity of the normal component of the displacement gives

$$
m^2E_1=E_0+2q .
$$

Inserting the first equation into the second yields $m^2E_0-m^2q=E_0+2q$, so

$$
q=\frac{m^2-1}{m^2+2}\,E_0=KE_0,\qquad E_1=\frac{3}{m^2+2}\,E_0 .
$$

The dipole moment is therefore

$$
p=4\pi\varepsilon a^3KE_0=\frac{\pi}{2}\,\varepsilon d^3KE_0. \tag{3}
$$

**Radiated field.** The far field of an oscillating dipole in the liquid has the amplitude

$$
|E_{\rm s}|=\frac{k^2|p|}{4\pi\varepsilon r}\sin\chi
=\frac{k^2d^3|K|}{8r}\,|E_0|\sin\chi ,
$$

where $\chi$ is the angle between the direction of observation and the incident electric field. Incident and scattered waves travel in the same liquid, so their irradiances are in the ratio of the squared field amplitudes. With incident irradiance $I_0$,

$$
I_{\rm s}=I_0\,\frac{k^4d^6|K|^2}{64\,r^2}\sin^2\chi .
$$

**Collected power.** Integration over the detector directions gives

$$
P=\frac{I_0k^4G}{64}\,d^6|K|^2,\qquad G=\int_\Omega\sin^2\chi\,d\Omega. \tag{4}
$$

The factor $G$ depends on the optics and not on the particle. It is positive, because $\sin\chi$ vanishes in two directions alone. For collection over all directions $G=8\pi/3$, and division by $I_0$ gives the scattering cross-section

$$
C_{\rm sca}=\frac{\pi}{24}\,k^4d^6|K|^2. \tag{5}
$$

**Inversion.** Equation (4) holds for PSL with $K_{\rm PSL}$ in place of $K$. The common factor $I_0k^4G/64$ cancels in equation (2), which leaves

$$
d_{\rm ind}^6|K_{\rm PSL}|^2=d^6|K|^2 .
$$

The positive sixth root is equation (1). The cube root arises because the power contains the square of $|K|$ and the sixth power of the diameter.

## 3. Second derivation: partial waves and their small-size limit

This route starts from Maxwell's equations for a sphere of any size. It uses neither a static field nor the dipole radiation formula.

**Radial functions.** Let $Y$ be a spherical harmonic of order $l\geq1$ and let $\mathbf X=\mathbf r\times\nabla Y$, a vector tangential to the sphere. Two types of wave form a complete set for the source-free fields:

- electric type, with $\mathbf H=f(r)\mathbf X$;
- magnetic type, with $\mathbf E=g(r)\mathbf X$.

In each uniform region $rf$ and $rg$ are combinations of the Riccati–Bessel functions $\psi_l(z)=zj_l(z)$ and $\xi_l(z)=zh_l^{(1)}(z)$. The argument is $z=kr$ outside and $z=mkr$ inside. The function $\psi_l$ is regular at the origin, and $\xi_l$ describes an outgoing wave.

**Electric type.** For an incident wave of unit coefficient, the radial function $rf$ is $\psi_l(kr)-a_l\xi_l(kr)$ outside and $c_l\psi_l(mkr)$ inside. Tangential $\mathbf H$ is proportional to $f$. The curl equation for $\mathbf H$ makes tangential $\mathbf E$ proportional to $(rf)'/(\varepsilon_{\rm loc}r)$, with $\varepsilon_{\rm loc}$ the local permittivity. Continuity of both at $kr=x$ reads

$$
\psi_l(x)-a_l\xi_l(x)=c_l\psi_l(mx),\qquad
\psi_l'(x)-a_l\xi_l'(x)=\frac{c_l}{m}\,\psi_l'(mx),
$$

where a prime on $\psi_l$ or $\xi_l$ is the derivative with respect to its argument. Elimination of $c_l$ gives

$$
a_l=\frac{m\psi_l(mx)\psi_l'(x)-\psi_l(x)\psi_l'(mx)}
{m\psi_l(mx)\xi_l'(x)-\xi_l(x)\psi_l'(mx)}. \tag{6}
$$

**Magnetic type.** Here tangential $\mathbf E$ is proportional to $g$, and tangential $\mathbf H$ to $(rg)'/r$ with the same permeability on both sides. The factor $1/m$ in the second condition is replaced by $m$, and the scattered coefficient is

$$
b_l=\frac{\psi_l(mx)\psi_l'(x)-m\psi_l(x)\psi_l'(mx)}
{\psi_l(mx)\xi_l'(x)-m\xi_l(x)\psi_l'(mx)}. \tag{7}
$$

**Limit of the lowest electric wave.** For $l=1$,

$$
\psi_1(z)=\frac{\sin z}{z}-\cos z=\frac{z^2}{3}-\frac{z^4}{30}+\dots,\qquad
\xi_1(z)=-\frac{i}{z}+\dots
$$

so that $\psi_1'(z)=2z/3-2z^3/15+\dots$ and $\xi_1'(z)=i/z^2+\dots$. At fixed $m$ the numerator of $a_1$ becomes

$$
m\,\frac{m^2x^2}{3}\,\frac{2x}{3}-\frac{x^2}{3}\,\frac{2mx}{3}
=\frac{2m}{9}(m^2-1)x^3 ,
$$

and the denominator becomes

$$
m\,\frac{m^2x^2}{3}\,\frac{i}{x^2}+\frac{i}{x}\,\frac{2mx}{3}
=\frac{im}{3}(m^2+2).
$$

Their quotient is

$$
a_1=-\frac{2i}{3}\,Kx^3\,[1+O(x^2)]. \tag{8}
$$

**Order of the other waves.** For general $l$ the leading terms are $\psi_l(z)\simeq z^{l+1}/(2l+1)!!$ and $\xi_l(z)\simeq-i(2l-1)!!\,z^{-l}$. In equation (6) they give

$$
a_l\simeq-\,\frac{i(l+1)(m^2-1)}{(2l+1)!!\,(2l-1)!!\,(lm^2+l+1)}\,x^{2l+1}.
$$

For $l=2$ this is $a_2\simeq-i(m^2-1)x^5/[15(2m^2+3)]$. In the numerator of equation (7) the leading terms cancel, while the denominator tends to a nonzero constant, so $b_l=O(x^{2l+3})$. For $l=1$ the next terms of the numerator add up to $(m^4-m^2)x^5/45$ and the denominator tends to $im^2$, which gives $b_1\simeq-i(m^2-1)x^5/45$. Every coefficient other than $a_1$ is thus of order $x^5$ or higher.

**Collected power.** A sphere does not mix waves of different order or type. The scattered field is therefore a sum

$$
\mathbf E_{\rm s}=\sum_{l}\left(a_l\mathbf A_l+b_l\mathbf B_l\right),
$$

in which $\mathbf A_l$ and $\mathbf B_l$ depend on the incident wave, on $k$ and on the point of observation, but not on the particle. The power collected over $\Omega$ contains $|a_1|^2$, of order $x^6$. All other terms are of order $x^8$ or higher. Hence, for $K\neq0$,

$$
P=Q_\Omega|a_1|^2[1+O(x^2)]=\frac{4Q_\Omega}{9}\,x^6|K|^2[1+O(x^2)], \tag{9}
$$

with a positive factor $Q_\Omega$ that is the same for all particles. Its value is not needed.

**Inversion.** With $x_{\rm ind}=kd_{\rm ind}/2$, equation (2) becomes

$$
x_{\rm ind}^6|K_{\rm PSL}|^2[1+O(x_{\rm ind}^2)]=x^6|K|^2[1+O(x^2)] .
$$

As $x\to0$, the ratio $x_{\rm ind}/x=d_{\rm ind}/d$ tends to $(|K|/|K_{\rm PSL}|)^{1/3}$, which is equation (1). For $m=1$ all numerators in equations (6) and (7) vanish, the particle scatters nothing, and equation (1) correctly gives $d_{\rm ind}=0$.

**Agreement of the two powers.** For collection over all directions the partial-wave cross-section is

$$
C_{\rm sca}=\frac{2\pi}{k^2}\sum_l(2l+1)\left(|a_l|^2+|b_l|^2\right). \tag{10}
$$

Its leading term is $(6\pi/k^2)(4/9)x^6|K|^2=(\pi/24)k^4d^6|K|^2$, in agreement with equation (5).

## 4. Model of PTFE fragments in isopropyl alcohol

The following model uses assumed indices of 1.35 for the fragment, 1.38 for the alcohol and 1.59 for PSL, all real. The results belong to this model. The relative indices are 0.9783 for the fragment and 1.152 for PSL, which give

| Particle | $K$ |
|---|---|
| model fragment | −0.0145 |
| model PSL sphere | 0.0984 |

The fragment has a lower index than the liquid, so its $K$ is negative and its dipole opposes the applied field. The detector measures power, and the modulus in equation (1) removes the sign. The sizing factor $d_{\rm ind}/d$ is 0.529. A fragment of diameter 40 nm is reported as 21.1 nm.

**Counting threshold.** If the counter registers particles with an indicated diameter of at least 30 nm, equation (1) places the smallest registered model fragment at a true diameter of 56.7 nm. Smaller fragments pass uncounted.

**Finite size.** At a vacuum wavelength of 532 nm, the 40 nm fragment has $x=$ 0.326. Equation (10) with $a_1$, $b_1$ and $a_2$ retained omits terms of order $x^{14}$ in its sum. Solving equation (2) with this sum, for collection over all directions, gives an indicated diameter of 21.02 nm. This lies 0.62 percent below the value from equation (1).

**Sensitivity to the index.** For real $m$, differentiation of equation (1) at fixed $d$ gives

$$
\frac{\partial\ln d_{\rm ind}}{\partial m}=\frac{2m}{(m^2-1)(m^2+2)} .
$$

The derivative diverges as $m\to1$, so a small error in the index matters most near index matching. Raising the assumed fragment index by 0.01 lowers the indicated diameter of the 40 nm fragment from 21.1 nm to 18.5 nm.

**Ambiguity of the signal.** Particles with $K$ and $-K$ give equal leading-order signals at equal diameter. Solving the definition of $K$ for the index shows that the partner has $m'^2=(1-2K)/(1+K)$. In the model, a particle of index 1.410 is reported with the same diameter as the fragment, although its index lies above that of the liquid.

**Absorbing particles.** With $m^2=u+iv$,

$$
|K|^2=\frac{(u-1)^2+v^2}{(u+2)^2+v^2} .
$$

An absorbing particle with $u=1$ and $v\neq0$ therefore still scatters.

**Calibration in another liquid.** Let PSL be calibrated in a liquid of index $n_{\rm c}$, at the same vacuum wavelength, irradiance and angular factor $G$ inside the liquid. The factor $k^4$ in equation (4) then no longer cancels. Since $k$ is proportional to the index of the liquid,

$$
d_{\rm ind}=d\left(\frac{n}{n_{\rm c}}\right)^{2/3}
\left(\frac{|K|}{|K_{\rm PSL,c}|}\right)^{1/3},
$$

where $K_{\rm PSL,c}$ is evaluated relative to the calibration liquid. For an assumed calibration liquid of index 1.33, the 40 nm fragment is reported as 20.0 nm.

## 5. What each route assumes

Both routes use the premises of Section 1. They differ in how they reach the dependence of the power on $d$ and $m$.

**The dipole route** assumes from the outset that $kd/2\ll1$ and $|m|kd/2\ll1$, for the particle and for the PSL sphere of equal signal. It replaces the wave near the sphere by a uniform field with a static spatial form. It then takes the radiation of a point dipole as known. In return it gives the angular pattern and the factor $G$ explicitly.

**The partial-wave route** assumes the completeness of the spherical vector waves and the full boundary conditions of Maxwell's equations on a sphere. Smallness enters at the end, as the limit $x\to0$ at fixed $m$. The route needs no explicit angular pattern, because one particle-dependent coefficient multiplies a field common to all particles. It also yields the order of the corrections: relative order $x^2$ in the collected power, and hence in $d_{\rm ind}/d$.